# Electrostatic Cost of a Neel-Like Wall and Its Finite-Film Correction: test program

```python
"""Electrostatic cost of an unscreened normal polarization inside a domain wall.

Result under test: U = P^2 w / (2 eps0 eps_b) per wall area, where
  P      ferroelectric (lattice) polarization along the wall normal, held fixed
  w      width of the region that carries P (box profile)
  eps_b  background relative permittivity, whose response is not part of P
No free charge, no field far from the wall. SI units inside the program.
Also sized: profile shape, finite film height, pair screening, relaxation of P.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

eps0, e = const.epsilon_0, const.e
nm = 1e-9
MV_cm = 1e8            # V/m
uC_cm2 = 1e-2          # C/m^2

# Inputs of the estimate
P, w, eps_b = 10 * uC_cm2, 0.5 * nm, 5.0
# Rough typical values for a ferroelectric hafnia film
height = 10 * nm
gap_eV = 5.5
breakdown = 5 * MV_cm
P_s = 50 * uC_cm2
E_c = 10 * MV_cm
temperature = 300.0

eps = eps0 * eps_b
U = P**2 * w / (2 * eps)
field = P / eps
step = field * w


# --- Background response found by minimizing the energy -------------------
def relaxed_background(p_fixed):
    """Return minimum energy density and background polarization."""
    chi = eps_b - 1

    def density(p_back):
        return ((p_fixed + p_back)**2 + p_back**2 / chi) / (2 * eps0)

    best = minimize_scalar(density, bracket=(-p_fixed, 0.0))
    return best.fun, best.x


density_min, P_back = relaxed_background(P)
assert abs(density_min * w / U - 1) < 1e-6
P_net = P + P_back
assert abs(P_net / (P / eps_b) - 1) < 1e-4
U_vacuum = P_net**2 * w / (2 * eps0)
assert abs(U_vacuum / (U / eps_b) - 1) < 1e-4
U_background = density_min * w - U_vacuum
# Lattice polarization that would leave a net value equal to P
density_misread, back_misread = relaxed_background(eps_b * P)
assert abs((eps_b * P + back_misread) / P - 1) < 1e-4
U_misread = density_misread * w
assert abs(U_misread / (eps_b**2 * U) - 1) < 1e-6


# --- Energy of bound charge from the one-dimensional Coulomb kernel -------
def coulomb_energy(position, sheet_charge):
    distance = np.abs(position[:, None] - position[None, :])
    return -(sheet_charge @ distance @ sheet_charge) / (4 * eps)


def profile_energy(profile, half_range, cells=2000):
    edges = np.linspace(-half_range, half_range, cells + 1)
    centres = 0.5 * (edges[1:] + edges[:-1])
    values = np.concatenate(([0.0], profile(centres), [0.0]))
    return coulomb_energy(edges, -np.diff(values))


def box(x):
    return P * (np.abs(x) < w / 2)


def half_sine(x):
    return box(x) * np.cos(np.pi * x / w)


delta = w / (2 * np.arccosh(2.0))     # sech with full width w at half maximum


def sech_profile(x):
    return P / np.cosh(x / delta)


U_box = profile_energy(box, w)
U_sine = profile_energy(half_sine, w)
U_sech = profile_energy(sech_profile, 16 * delta)
assert abs(U_box / U - 1) < 1e-6
assert abs(U_sine / (U / 2) - 1) < 1e-4
assert abs(U_sech / (U / np.arccosh(2.0)) - 1) < 1e-4
assert abs(U_box - 0.056) < 0.001     # the claimed size


# --- Screening by electron-hole pairs ------------------------------------
def best_screening(gap_volts):
    """Scan the screening charge that minimizes field energy plus pair cost."""
    sigma = np.linspace(0, P, 2001)
    faces = np.array([0.0, w])
    total = [coulomb_energy(faces, np.array([-(P - s), P - s]))
             + s * gap_volts for s in sigma]
    return sigma[int(np.argmin(total))]


sigma_best = best_screening(gap_eV)
assert step < gap_eV and sigma_best == 0.0
small_gap = 0.5
assert step > small_gap
assert abs(best_screening(small_gap) - (P - eps * small_gap / w)) < P / 1000
pair_cost = P * gap_eV                # J/m^2 for complete screening


# --- Wall of finite height between grounded electrodes --------------------
n_odd = np.arange(1, 200001, 2)
kw = n_odd * np.pi * w / height
film_factor = np.sum(8 / (n_odd * np.pi)**2 * (1 - np.exp(-kw)) / kw)


def film_factor_grid():
    """Poisson equation on half of the film; potential is odd about the wall."""
    dx, dz = 0.05, 0.1                # nm
    h_nm, w_nm, x_max = height / nm, w / nm, 20.0
    nx, nz = round(x_max / dx) - 1, round(h_nm / dz) - 1

    def second(n, d):
        return diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(n, n)) / d**2

    matrix = (kron(second(nx, dx), identity(nz))
              + kron(identity(nx), second(nz, dz))).tocsc()
    source = np.zeros((nx, nz))
    face = round(w_nm / 2 / dx) - 1
    source[face] = 1 / dx
    potential = spsolve(matrix, source.ravel()).reshape(nx, nz)
    return potential[face].sum() * dz / h_nm / (w_nm / 2)


film_grid = film_factor_grid()
assert abs(film_grid / film_factor - 1) < 5e-3   # grid error near the corners

# --- Relaxation of the normal component -----------------------------------
# Tall-film limit (local electrostatic cost); polarization has only the normal
# component and the switching one, with no third component along the wall.
alpha = 3 * np.sqrt(3) * E_c / (2 * P_s)
p_scan = np.linspace(0, P_s, 20001)
E_c_scan = np.max(alpha * p_scan - alpha * p_scan**3 / P_s**2)
assert abs(E_c_scan / E_c - 1) < 1e-6
stiffness_ratio = 1 / (eps * alpha)
landau_gain = alpha * P**2 * w / 2    # upper bound on the local gain

# Lowest mode of a normal component on the straight wall, scaled units
xs = np.linspace(-20, 20, 2001)
hs = xs[1] - xs[0]
lowest = eigh_tridiagonal(2 / hs**2 - 1 / np.cosh(xs / np.sqrt(2))**2,
                          -np.ones(len(xs) - 1) / hs**2,
                          select='i', select_range=(0, 0))[0][0]
assert abs(lowest + 0.5) < 1e-3
threshold = -lowest


def relaxed_normal_amplitude(s):
    """Relax both components of a wall; s is the scaled electrostatic cost."""
    x = np.linspace(-12, 12, 161)
    h = x[1] - x[0]
    m = len(x) - 2

    def energy_and_gradient(v):
        pz = np.concatenate(([-1.0], v[:m], [1.0]))
        pn = np.concatenate(([0.0], v[m:], [0.0]))
        p2 = pz**2 + pn**2
        value = h * np.sum(-p2 / 2 + p2**2 / 4 + s * pn**2 / 2)
        value += np.sum(np.diff(pz)**2 + np.diff(pn)**2) / (2 * h)
        gz = h * (p2 - 1) * pz
        gn = h * (p2 - 1 + s) * pn
        gz[1:-1] -= np.diff(pz, 2) / h
        gn[1:-1] -= np.diff(pn, 2) / h
        return value, np.concatenate((gz[1:-1], gn[1:-1]))

    inner = x[1:-1]
    start = np.concatenate((np.tanh(inner / np.sqrt(2)), 0.2 / np.cosh(inner)))
    result = minimize(energy_and_gradient, start, jac=True, method='L-BFGS-B',
                      options=dict(maxiter=10000, maxfun=20000,
                                   ftol=1e-15, gtol=1e-8))
    return np.max(np.abs(result.x[m:]))


amp_below = relaxed_normal_amplitude(0.4)
amp_above = relaxed_normal_amplitude(0.6)
amp_example = relaxed_normal_amplitude(stiffness_ratio)
assert abs(amp_below - np.sqrt(1 - 2 * 0.4)) < 0.02   # grid spacing error
assert amp_above < 1e-2
assert stiffness_ratio > threshold and amp_example < 1e-3
eps_critical = 1 / (threshold * eps0 * alpha)

# --- Thermal scale --------------------------------------------------------
patch_eV = U * w**2 / e
kT_eV = const.k * temperature / e

print("INPUTS")
print(f"normal polarization P         {P / uC_cm2:.1f} uC/cm2")
print(f"wall width w                  {w / nm:.2f} nm")
print(f"background permittivity       {eps_b:.1f}")
print(f"film height (rough)           {height / nm:.1f} nm")
print(f"band gap (rough)              {gap_eV:.1f} eV")
print(f"breakdown field (rough)       {breakdown / MV_cm:.1f} MV/cm")
print(f"spontaneous polariz. (rough)  {P_s / uC_cm2:.1f} uC/cm2")
print(f"intrinsic coercive f. (rough) {E_c / MV_cm:.1f} MV/cm")
print(f"temperature                   {temperature:.0f} K")
print("MAIN RESULT")
print(f"penalty, formula              {U * 1e3:.2f} mJ/m2")
print(f"penalty, Coulomb sum          {U_box * 1e3:.2f} mJ/m2")
print(f"penalty, converted            {U / e * nm**2:.3f} eV/nm2")
print(f"energy density in wall        {U / w:.3e} J/m3")
print(f"field in wall                 {field / MV_cm:.2f} MV/cm")
print(f"potential step                {step:.3f} V")
print(f"sheet charge P/e              {P / e * 1e-4:.3e} cm^-2")
print("BACKGROUND")
print(f"net polarization              {P_net / uC_cm2:.2f} uC/cm2")
print(f"vacuum field energy           {U_vacuum * 1e3:.2f} mJ/m2")
print(f"energy in background          {U_background * 1e3:.2f} mJ/m2")
print(f"penalty if P were net value   {U_misread * 1e3:.0f} mJ/m2")
print("PROFILE SHAPE")
print(f"half-sine, full width w       {U_sine * 1e3:.2f} mJ/m2")
print(f"sech, half-maximum width w    {U_sech * 1e3:.2f} mJ/m2")
print("FINITE FILM HEIGHT")
print(f"reduction factor, series      {film_factor:.4f}")
print(f"reduction factor, grid        {film_grid:.4f}")
print(f"penalty in film               {U * film_factor * 1e3:.2f} mJ/m2")
print("BREAKDOWN AND SCREENING")
print(f"field / breakdown field       {field / breakdown:.2f}")
print(f"e * step / gap                {step / gap_eV:.3f}")
print(f"best pair screening charge    {sigma_best / uC_cm2:.2f} uC/cm2")
print(f"cost of full pair screening   {pair_cost * 1e3:.0f} mJ/m2")
print("RELAXATION OF P (two-component Landau model, tall film)")
print(f"Landau coefficient alpha      {alpha:.3e} V m/C")
print(f"electrostatic stiffness       {1 / eps:.3e} V m/C")
print(f"stiffness ratio s             {stiffness_ratio:.2f}")
print(f"threshold of s                {threshold:.3f}")
print(f"largest Landau gain           {landau_gain * 1e3:.2f} mJ/m2")
print(f"relaxed Pn/Ps at s = 0.4      {amp_below:.3f}")
print(f"relaxed Pn/Ps at s = 0.6      {amp_above:.3f}")
print(f"relaxed Pn/Ps, example        {amp_example:.3f}")
print(f"permittivity at threshold     {eps_critical:.1f}")
print("THERMAL SCALE")
print(f"penalty per patch w*w         {patch_eV:.4f} eV")
print(f"kT                            {kT_eV:.4f} eV")
print("all tests passed")
```

Printed output:

```
INPUTS
normal polarization P         10.0 uC/cm2
wall width w                  0.50 nm
background permittivity       5.0
film height (rough)           10.0 nm
band gap (rough)              5.5 eV
breakdown field (rough)       5.0 MV/cm
spontaneous polariz. (rough)  50.0 uC/cm2
intrinsic coercive f. (rough) 10.0 MV/cm
temperature                   300 K
MAIN RESULT
penalty, formula              56.47 mJ/m2
penalty, Coulomb sum          56.47 mJ/m2
penalty, converted            0.352 eV/nm2
energy density in wall        1.129e+08 J/m3
field in wall                 22.59 MV/cm
potential step                1.129 V
sheet charge P/e              6.242e+13 cm^-2
BACKGROUND
net polarization              2.00 uC/cm2
vacuum field energy           11.29 mJ/m2
energy in background          45.18 mJ/m2
penalty if P were net value   1412 mJ/m2
PROFILE SHAPE
half-sine, full width w       28.24 mJ/m2
sech, half-maximum width w    42.88 mJ/m2
FINITE FILM HEIGHT
reduction factor, series      0.8713
reduction factor, grid        0.8697
penalty in film               49.20 mJ/m2
BREAKDOWN AND SCREENING
field / breakdown field       4.52
e * step / gap                0.205
best pair screening charge    0.00 uC/cm2
cost of full pair screening   550 mJ/m2
RELAXATION OF P (two-component Landau model, tall film)
Landau coefficient alpha      5.196e+09 V m/C
electrostatic stiffness       2.259e+10 V m/C
stiffness ratio s             4.35
threshold of s                0.500
largest Landau gain           12.99 mJ/m2
relaxed Pn/Ps at s = 0.4      0.447
relaxed Pn/Ps at s = 0.6      0.000
relaxed Pn/Ps, example        0.000
permittivity at threshold     43.5
THERMAL SCALE
penalty per patch w*w         0.0881 eV
kT                            0.0259 eV
all tests passed
```
